\section*{Silicon nitride against carbon: conversion temperature at 1 and 10 bar nitrogen}

\section*{Question}

I have an exercise about a silicon nitride part that touches graphite in a nitrogen furnace. I must show from formation free energies that the nitride converts to silicon carbide above about 1700 K at 1 bar of nitrogen, and then find how far this temperature moves at 10 bar. The table contains rough typical values, rounded to 1 kJ/mol:

\begin{center}
\begin{tabular}{ccc}
$T$ (K) & $\Delta_f G^\circ(\mathrm{Si_3N_4})$ & $\Delta_f G^\circ(\mathrm{SiC})$ \\
1400 & $-282$ & $-62$ \\
1600 & $-219$ & $-61$ \\
1800 & $-146$ & $-56$ \\
2000 & $-65$ & $-49$
\end{tabular}
\end{center}

The energies are in kJ per mole of compound, and the standard pressure is 1 bar.

I am stuck on three points. The nitride has the more negative formation free energy in every row, so why would it ever convert? Silicon melts between 1600 and 1800 K, so the reference state changes inside the table; may I still draw one straight line? And where does the nitrogen pressure enter, with which sign?

\section*{Answer}

\subsection*{Compare the two sides of a balanced reaction}

The formation free energies of the two compounds cannot be compared directly, because one mole of nitride holds three silicon atoms and one mole of carbide holds one. Write the reaction that conserves atoms:
\begin{equation}
\mathrm{Si_3N_4(s)+3\,C(s)\;\rightarrow\;3\,SiC(s)+2\,N_2(g)} .
\end{equation}
All reaction energies below are per mole of this reaction, that is, per mole of nitride consumed. I take the solids as pure, the carbon as graphite, and the nitrogen as an ideal gas whose partial pressure $p$ is held fixed by the furnace.

At fixed temperature and pressure, the Gibbs energy changes per mole of reaction by the chemical potentials of the products minus those of the reactants. With every substance in its standard state,
\begin{equation}
\Delta G^\circ=3\mu^\circ_{\mathrm{SiC}}+2\mu^\circ_{\mathrm{N_2}}-\mu^\circ_{\mathrm{Si_3N_4}}-3\mu^\circ_{\mathrm{C}} .
\end{equation}
The tabulated quantities are defined relative to the elements:
\begin{align}
\Delta_fG^\circ(\mathrm{SiC})&=\mu^\circ_{\mathrm{SiC}}-\mu^\circ_{\mathrm{Si}}-\mu^\circ_{\mathrm{C}},\\
\Delta_fG^\circ(\mathrm{Si_3N_4})&=\mu^\circ_{\mathrm{Si_3N_4}}-3\mu^\circ_{\mathrm{Si}}-2\mu^\circ_{\mathrm{N_2}} .
\end{align}
Take three times the first line and subtract the second. The terms $-3\mu^\circ_{\mathrm{Si}}$ and $+3\mu^\circ_{\mathrm{Si}}$ cancel, and what remains is the reaction free energy:
\begin{equation}
\Delta G^\circ=3\,\Delta_fG^\circ(\mathrm{SiC})-\Delta_fG^\circ(\mathrm{Si_3N_4}) .
\end{equation}

This settles your second point. Elemental silicon has dropped out, so it does not matter whether the table refers to solid or liquid silicon, provided that both compounds use the same reference at a given temperature. The four rows give
\begin{align}
1400\ \mathrm{K}:&\quad 3(-62)+282=96\ \mathrm{kJ/mol},\\
1600\ \mathrm{K}:&\quad 3(-61)+219=36\ \mathrm{kJ/mol},\\
1800\ \mathrm{K}:&\quad 3(-56)+146=-22\ \mathrm{kJ/mol},\\
2000\ \mathrm{K}:&\quad 3(-49)+65=-82\ \mathrm{kJ/mol}.
\end{align}
The cancellation is visible in the slopes. From one interval to the next, the nitride column rises by 315, 365 and 405 J/(mol K), so it bends. The reaction values fall by 300, 290 and 300 J/(mol K), which is straight to within the rounding.

The sign change between 1600 and 1800 K also answers your first point. The reaction costs enthalpy, but it releases two moles of gas, and the entropy gained wins once the temperature is high enough.

\subsection*{The straight line}

Since $d\Delta G^\circ/dT=-\Delta S^\circ$, a straight line means a constant reaction entropy. I therefore write
\begin{equation}
\Delta G^\circ(T)=\Delta H-T\,\Delta S ,
\end{equation}
with $\Delta H$ and $\Delta S$ as averages over the table range. The mean temperature is 1700 K and the mean reaction free energy is $(96+36-22-82)/4=7$ kJ/mol. The least-squares slope is the sum of (temperature deviation)$\,\times\,$(free energy), divided by the sum of squared temperature deviations. The mean free energy need not be subtracted in the numerator, because the temperature deviations add up to zero:
\begin{align}
-\Delta S&=\frac{(-300)(96)+(-100)(36)+(100)(-22)+(300)(-82)}{300^2+100^2+100^2+300^2}\\
&=\frac{-59\,200}{200\,000}=-0.2960\ \mathrm{kJ/(mol\,K)} .
\end{align}
Thus $\Delta S=296.0$ J/(mol K). A least-squares line passes through the mean point, so
\begin{equation}
\Delta H=7+0.2960\times1700=510.2\ \mathrm{kJ/mol}.
\end{equation}
The line misses the four reaction values by at most 0.6 kJ/mol.

\subsection*{The nitrogen pressure}

For a gas at constant temperature, $d\mu=V_m\,dp$, where $V_m$ is the molar volume. For an ideal gas $V_m=RT/p$. Integrating from $p^\circ=1$ bar to $p$ gives
\begin{equation}
\mu_{\mathrm{N_2}}=\mu^\circ_{\mathrm{N_2}}+RT\ln\frac{p}{p^\circ}.
\end{equation}
Nitrogen is a product with coefficient 2, so this term enters twice, with a plus sign:
\begin{equation}
\Delta G(T,p)=\Delta H-T\,\Delta S+2RT\ln\frac{p}{p^\circ}.
\end{equation}
More nitrogen pressure raises $\Delta G$ and protects the nitride. The effect of pressure on the solids is neglected here and sized below.

At the boundary $\Delta G=0$. Collecting the terms that contain $T$,
\begin{equation}
\Delta H=T\left[\Delta S-2R\ln\frac{p}{p^\circ}\right]
\quad\Rightarrow\quad
T(p)=\frac{\Delta H}{\Delta S-2R\ln(p/p^\circ)} .
\label{eq:boundary}
\end{equation}
While the bracket is positive, $\Delta G$ falls with $T$ at fixed pressure. Carbide formation is then favoured above $T(p)$, and the reverse reaction below it. Above the boundary the reaction can run until the nitride or the carbon is used up.

\subsection*{The numbers}

At 1 bar the logarithm vanishes:
\begin{equation}
T(1\ \mathrm{bar})=\frac{510\,200}{296.0}\ \mathrm{K}\approx1724\ \mathrm{K}\quad(1450\,^\circ\mathrm{C}).
\end{equation}
This is the required result of about 1700 K. At 10 bar, $2R\ln10=38.29$ J/(mol K), so the denominator becomes $296.0-38.29=257.7$ J/(mol K) and
\begin{equation}
T(10\ \mathrm{bar})=\frac{510\,200}{257.7}\ \mathrm{K}\approx1980\ \mathrm{K}\quad(1707\,^\circ\mathrm{C}).
\end{equation}
\textbf{The boundary moves up by about 256 K.} It is now close to the upper end of the table. The line reaches 2000 K at about 12 bar, and any higher pressure would require extrapolation.

For a lower pressure, take 0.1 bar. The logarithm changes sign, the denominator is $296.0+38.29=334.3$ J/(mol K), and the boundary drops to about 1526 K. That is 197 K below the 1 bar value, a smaller step than the 256 K upward. To see why, take the reciprocal of Eq.~\eqref{eq:boundary} and subtract it from its 1 bar value:
\begin{equation}
\frac{1}{T(1\ \mathrm{bar})}-\frac{1}{T(p)}=\frac{2R}{\Delta H}\ln\frac{p}{p^\circ}.
\end{equation}
Equal factors of pressure give equal steps in $1/T$, not in $T$. Differentiating with respect to $\ln p$ gives $T^{-2}\,dT/d\ln p=2R/\Delta H$, or
\begin{equation}
\frac{dT}{d\ln p}=\frac{2RT^2}{\Delta H}.
\end{equation}
At 1 bar this slope is 96.8 K per unit of $\ln p$. Holding it constant up to 10 bar would give a shift of only 223 K, too small because the slope grows as $T^2$.

You can also fix the temperature and ask for the pressure that protects the part. Setting $\Delta G=0$ gives $\ln(p/p^\circ)=-\Delta G^\circ/(2RT)$. At 1800 K the line gives $\Delta G^\circ=510.2-0.2960\times1800=-22.6$ kJ/mol, hence
\begin{equation}
\frac{p}{p^\circ}=\exp\left[\frac{22\,600}{2\times8.3145\times1800}\right]\approx2.1 .
\end{equation}
In this model the nitride survives contact with graphite at 1800 K if the nitrogen partial pressure exceeds about 2.1 bar. The total furnace pressure does not count if part of it is another gas.

\subsection*{Could something else form first?}

The reaction above presumes that free silicon does not appear. The boundary can be located without writing any reaction. I took 3 mol of Si atoms, 4 mol of N atoms and 3 mol of C atoms, allowed $\mathrm{Si_3N_4}$, C, SiC, Si and $\mathrm{N_2}$, and minimized the total Gibbs energy with your table interpolated linearly. The stable set switches from nitride plus carbon to carbide plus nitrogen at 1525.3, 1724.1 and 1979.3 K for 0.1, 1 and 10 bar. These agree with the formula to within 1 K. No free silicon appears, but with this much carbon it cannot: $\Delta_fG^\circ(\mathrm{SiC})$ is negative in every row, so any silicon set free would combine with the remaining carbon. Nitride that has no carbon left to react with is a different case. By the table it decomposes to silicon and nitrogen near 1974 K at 0.1 bar, and only above 2000 K at 1 and 10 bar.

Rough room-temperature enthalpies and entropies, listed in the program, give another estimate, though not a firm confirmation. Products minus reactants yield $\Delta H\approx526$ kJ/mol and $\Delta S\approx303$ J/(mol K). If both are kept constant up to the boundary, which neglects the reaction heat capacity, they put it at 1737 K for 1 bar and 1988 K for 10 bar, a shift of 251 K. This agreement is weaker support than it looks. The neglected heat capacity is not small: a crude estimate with Debye heat capacities for the nitride and the carbide raises the 1 bar value by roughly 60 to 160 K. The nitride entropy used, 113 J/(mol K), amounts to 16 J/(mol K) per mole of atoms, about twice the 8.3 J/(mol K) of SiC, and is probably too high. With 80 J/(mol K) instead and the same enthalpies, $\Delta S$ becomes 336 J/(mol K) and the 1 bar boundary falls to 1566 K. The nitride enthalpy is uncertain as well, and it can offset this. A formation enthalpy of $-828$ kJ/mol together with an entropy of 64 J/(mol K), for example, gives 1732 K at 1 bar but a shift of only 212 K.

\subsection*{How far to trust this in a furnace}

The calculation assumes that the carbon is well-ordered graphite. Suppose that disordered carbon lies 10 kJ/mol higher, an assumed size. Three carbon atoms react, so $\Delta G$ falls by 30 kJ/mol and the 1 bar boundary falls by $30\,000/296.0\approx101$ K. Conversion would then begin to be favoured near 1620 K. Oxygen impurities can open further routes through CO and SiO, which I have not sized.

The table matters too. In the worst case, rounding shifts $\Delta G^\circ$ by 2.0 kJ/mol, or the 1 bar boundary by about 7 K. Because rounding also tilts the fitted line, the 10 bar boundary can move by about 10 K, and the shift can lie anywhere from 248 to 264 K. If the nitride were really 20 kJ/mol more stable than tabulated, again an assumed error, the 1 bar boundary would rise by 68 K. The pressure shift is also sensitive to the entropy: with $\Delta S$ 20\,\% larger and the 1 bar boundary held at 1724 K, the shift falls from 256 to 208 K. For the exercise I would therefore quote it as roughly 250 K, not to the last kelvin. For a real part the shift is less certain. A nitride entropy below the rough value used above would make $\Delta S$ larger and, for the same 1 bar boundary, the shift smaller.

Two other neglected effects are tiny at 10 bar. With a rough second virial coefficient $B=30$ cm$^3$/mol, non-ideality adds $2Bp\approx60$ J/mol to $\Delta G$ and raises the boundary by $60/257.7\approx0.2$ K. The solids shrink by about 22 cm$^3$ per mole of reaction, and the extra 9 bar acting on this volume lowers the boundary by about 0.1 K.

Finally, $\Delta G<0$ says that conversion is favoured, not that it is fast. Just above the boundary the driving force is small, and the carbide formed at the contact could separate the reactants. A part that survives a short run at 1750 K and 1 bar would not contradict the calculation. Some values are given with more digits in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Input table and reaction free energy, kJ/mol
T=1400 K: Si3N4 -282, SiC -62, reaction 96
T=1600 K: Si3N4 -219, SiC -61, reaction 36
T=1800 K: Si3N4 -146, SiC -56, reaction -22
T=2000 K: Si3N4 -65, SiC -49, reaction -82
Gas constant: 8.3145 J/(mol K)
Fitted reaction enthalpy: 510.2 kJ/mol
Fitted reaction entropy: 296.0 J/(mol K)
Largest fit error: 0.60 kJ/mol
Nitride slopes: [315. 365. 405.] J/(mol K)
Reaction slopes: [-300. -290. -300.] J/(mol K)
Gas term 2R ln 10: 38.29 J/(mol K)
Entropy minus gas term, 10 bar: 257.7 J/(mol K)
Boundary at 0.1 bar: formula 1526.2 K, minimization 1525.3 K
Boundary at 1 bar: formula 1723.6 K, minimization 1724.1 K
Boundary at 10 bar: formula 1979.7 K, minimization 1979.3 K
Boundary at 1 bar: 1450 deg C
Boundary at 10 bar: 1707 deg C
Shift from 1 to 10 bar: 256.1 K
Local slope dT/dlnp at 1 bar: 96.8 K
Same slope by minimization: 98.8 K
Shift from constant local slope: 223.0 K
Reaction free energy at 1800 K: -22.6 kJ/mol
Equilibrium N2 pressure at 1800 K: 2.13 bar
Room-temperature data: H 526 kJ/mol
Room-temperature data: S 302.9 J/(mol K)
Their boundary at 1 bar: 1737 K
Their boundary at 10 bar: 1988 K
Their shift: 251 K
Neglected effects
Worst rounding 2.0 kJ/mol: +/-6.8 K
Nitride energy -20 kJ/mol: +68 K
Carbon energy +10 kJ/mol C: -101 K
Shift if entropy is 20 % larger, T(1 bar) fixed: 208 K
Virial coefficient used: 30 cm3/mol
Nitrogen non-ideality at 10 bar: +0.23 K
Volume change of solids: -22.2 cm3/mol
Volume work of solids at 10 bar: -0.08 K
\end{verbatim}
